# Oxygen vacancies in stoichiometric indium oxide with Schottky disorder: verification in Python

```python
"""
Result under test: in stoichiometric In2O3 whose only atomic defects are
isolated vacancies, [V_O] = (9 K / 4)**(1/5), with K = [V_In]**2 [V_O]**3.
Concentrations are per volume. N = formula units of sites per volume,
G = free energy of one quintet (2 V_In + 3 V_O) without configurational
entropy, P = relative oxygen pressure, n and p = electrons and holes,
d = [V_O] - 1.5 [V_In] = oxygen deficiency per volume.
Material parameters are rough round values for indium oxide.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln


def schottky_law(K):
    return (9 * K / 4) ** 0.2


def log_binomial(total, chosen):
    return (gammaln(total + 1) - gammaln(chosen + 1)
            - gammaln(total - chosen + 1))


def counted_vacancies(units, g, extra=0):
    """Mean V_In, V_O and deficiency per formula unit, by partition sum.

    units: formula units of atoms; g = G/kT; extra: missing O atoms.
    """
    q = np.arange(0, int(8 * units * np.exp(-g / 5)) + 50, dtype=float)
    log_weight = (log_binomial(2 * (units + q), 2 * q)
                  + log_binomial(3 * (units + q), 3 * q + extra) - g * q)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    cells = units + q
    return (np.sum(weight * 2 * q / cells),
            np.sum(weight * (3 * q + extra) / cells),
            np.sum(weight * extra / cells))


def off_stoichiometry(d):
    """[V_O] and [V_O]-d, all in units of the stoichiometric [V_O]."""
    w = brentq(lambda s: (s + d) ** 3 * s ** 2 - 1, 0, 1,
               xtol=1e-18, rtol=1e-13)
    return w + d, w


# --- partition sum against the fifth-root law ---
g_test = 5 * np.log(1000.0)
K_test = 2 ** 2 * 3 ** 3 * np.exp(-g_test)      # per formula unit, N = 1
ratios = []
for units in (1e5, 1e6):
    v_in, v_o, _ = counted_vacancies(units, g_test)
    ratios.append(v_o / schottky_law(K_test))
assert abs(ratios[0] - 1) < 5e-3                # finite-size error about 0.1/q
assert abs(ratios[1] - 1) < 5e-4
# site fractions obey the law without the factor 9/4
K_sites = np.exp(-g_test)
site_ratio = (v_o / 3) / K_sites ** 0.2
assert abs(site_ratio - 1) < 5e-4
wrong_factor = schottky_law(K_sites) / (v_o / 3)
assert wrong_factor > 1.1

# --- imposed oxygen deficiency: same K, shifted concentrations ---
v_in_d, v_o_d, d_count = counted_vacancies(1e6, g_test, extra=1500)
y_test = schottky_law(K_test)
assert abs(v_o_d / (y_test * off_stoichiometry(d_count / y_test)[0]) - 1) < 1e-3
assert abs(v_in_d ** 2 * v_o_d ** 3 / K_test - 1) < 5e-3
small_d = 1e-3
slope = (off_stoichiometry(small_d)[0] - 1) / small_d
assert abs(slope - 2 / 5) < 2e-3


# --- oxygen exchange with electrons and holes, arbitrary units ---
def exchange(log_P, ni, o_ref=5.0, in_ref=1.0):
    """Return ln(n/ni) and [V_O] from neutrality at pressure P."""
    P = np.exp(log_P)

    def charge(t):
        return (2 * o_ref * P ** -0.5 * np.exp(-2 * t) + ni * np.exp(-t)
                - 3 * in_ref * P ** 0.75 * np.exp(3 * t) - ni * np.exp(t))
    t = brentq(charge, -30, 30, xtol=1e-13)
    return t, o_ref * P ** -0.5 * np.exp(-2 * t)


K_exchange = 1.0 ** 2 * 5.0 ** 3
pressure_ratio = {}
for ni in (1e-3, 10.0, 1e4):
    log_P0 = brentq(lambda s: exchange(s, ni)[0], -5, 5, xtol=1e-12)
    at_balance = exchange(log_P0, ni)[1]
    assert abs(at_balance / schottky_law(K_exchange) - 1) < 1e-6
    pressure_ratio[ni] = exchange(log_P0 + np.log(10), ni)[1] / at_balance
assert abs(pressure_ratio[1e-3] - 1) < 0.01               # plateau
assert abs(pressure_ratio[1e4] * np.sqrt(10) - 1) < 0.01  # P**(-1/2)

# --- worked example ---
T = 1500.0                 # K
edge_nm = 1.01             # cubic cell edge, 16 formula units
G = 15.0                   # eV per quintet
k_eV = const.k / const.e
kT = k_eV * T
N = 16 / (edge_nm * 1e-7) ** 3                  # cm^-3
K = (2 * N) ** 2 * (3 * N) ** 3 * np.exp(-G / kT)
V_O = schottky_law(K)
V_In = 2 * V_O / 3
# independent root of mass action with atom balance, in logarithms
log_root = brentq(lambda s: 2 * (s + np.log(2 / 3)) + 3 * s - np.log(K), 0, 60)
assert abs(np.exp(log_root) / V_O - 1) < 1e-9
assert abs(V_O / (3 * N * np.exp(-G / (5 * kT))) - 1) < 1e-9
site_fraction = V_O / (3 * N)
V_O_300 = 3 * N * np.exp(-G / (5 * k_eV * 300))

# --- thermal carriers ---
gap_hot, mass_e, mass_h = 2.0, 0.2, 2.0         # eV, electron masses


def band_density(mass):
    """Effective density of states in cm^-3."""
    return 2 * (mass * const.m_e * const.k * T
                / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6


Nc, Nv = band_density(mass_e), band_density(mass_h)
n_i = np.sqrt(Nc * Nv) * np.exp(-gap_hot / (2 * kT))
fermi_depth = kT * np.log(Nc / n_i)             # below conduction edge, eV
k_thermal = np.sqrt(2 * mass_e * const.m_e * const.k * T) / const.hbar
integral = quad(lambda s: s ** 2 / (np.exp(s ** 2 + fermi_depth / kT) + 1),
                0, 12)[0]
n_quadrature = k_thermal ** 3 / np.pi ** 2 * integral * 1e-6
assert abs(n_quadrature / n_i - 1) < 0.01       # Boltzmann limit is adequate

# deficiency that raises [V_O] by one percent, then a heavily n-type crystal
d_one_percent = V_O * (1.01 - 1.01 ** -1.5)
assert abs(off_stoichiometry(d_one_percent / V_O)[0] - 1.01) < 1e-8
n_film = 1e18                                   # cm^-3
d_film = (n_film - n_i ** 2 / n_film) / 2
y_film, w_film = off_stoichiometry(d_film / V_O)
V_O_film, V_In_film = y_film * V_O, 2 * w_film * V_O / 3
assert abs(np.log(V_In_film ** 2 * V_O_film ** 3 / K)) < 1e-6


# --- oxygen interstitials, one empty site per formula unit ---
def with_interstitials(G_pair):
    """[V_O] relative to the pure Schottky value."""
    c = 3 * N ** 2 * np.exp(-G_pair / kT) / V_O ** 2
    return brentq(lambda u: u - c / u - u ** -1.5, 0.5, 1e6)


G_pair = 6.0                                    # eV
interstitial_factor = with_interstitials(G_pair)
G_pair_min = brentq(lambda s: with_interstitials(s) - 1.01, 5, 9)

# --- neutral oxygen vacancies; K refers to the ionized ones ---
level_depth = 0.5                               # eV below conduction edge
neutral_ratio = np.exp(-2 * (fermi_depth - level_depth) / kT)
ionized = brentq(lambda u: (u * (1 + neutral_ratio)) ** 2 * u ** 3 - 1, 0.01, 2)

# --- binding of an indium vacancy to one of its six oxygen neighbours ---
x_toy, boost = 0.001, 7.0
weights = {0: 0.0, 1: 0.0}
for sites in product((0, 1), repeat=6):
    filled = sum(sites)
    if filled < 2:
        weights[filled] += np.prod([x_toy * boost if s else 1 - x_toy
                                    for s in sites])
assert abs(weights[1] / weights[0] / (6 * x_toy * boost) - 1) < 0.002
binding_max = kT * np.log(0.01 / (6 * site_fraction))
eps_r, distance_nm = 9.0, 0.22
coulomb = 6 * const.e / (4 * np.pi * const.epsilon_0 * eps_r
                         * distance_nm * 1e-9)  # eV
pair_ratio = 6 * site_fraction * np.exp(coulomb / kT)

print(f"Partition sum / law, 1e5 units: {ratios[0]:.5f}")
print(f"Partition sum / law, 1e6 units: {ratios[1]:.5f}")
print(f"Shift between these sizes: {ratios[1] - ratios[0]:.1e}")
print(f"Error factor if 9/4 is used with site fractions: {wrong_factor:.3f}")
print(f"Slope of V_O shift against deficiency d: {slope:.4f}")
print(f"V_O ratio for 10x pressure, few carriers: {pressure_ratio[1e-3]:.4f}")
print(f"V_O ratio for 10x pressure, many carriers: {pressure_ratio[1e4]:.4f}")
print(f"Temperature: {T:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"Cell edge: {edge_nm:.2f} nm")
print(f"Quintet free energy G: {G:.1f} eV")
print(f"Formula units N: {N:.4e} cm^-3")
print(f"K: {K:.4e} cm^-15")
print(f"9K/4: {9 * K / 4:.4e} cm^-15")
print(f"Oxygen vacancies V_O: {V_O:.4e} cm^-3")
print(f"Oxygen vacancies V_O: {V_O * 1e-12:.3f} per cubic micrometre")
print(f"Indium vacancies V_In: {V_In:.4e} cm^-3")
print(f"Vacant fraction of oxygen sites: {site_fraction:.3e}")
print(f"Equilibrium V_O at 300 K: {V_O_300:.1e} cm^-3")
print(f"Hot band gap (rough): {gap_hot:.1f} eV")
print(f"Electron, hole mass (rough): {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Intrinsic carriers n_i: {n_i:.2e} cm^-3")
print(f"n_i / V_O: {n_i / V_O:.2e}")
print(f"Fermi level below conduction edge: {fermi_depth:.3f} eV")
print(f"Deficiency d raising V_O by 1%: {d_one_percent:.2e} cm^-3")
print(f"Same d per oxygen site: {d_one_percent / (3 * N):.1e}")
print(f"Electron density of n-type case: {n_film:.1e} cm^-3")
print(f"V_O in n-type case: {V_O_film:.2e} cm^-3")
print(f"V_In in n-type case: {V_In_film:.2e} cm^-3")
print(f"Trial anti-Frenkel pair free energy: {G_pair:.1f} eV")
print(f"V_O factor with these interstitials: {interstitial_factor:.3f}")
print(f"Pair free energy for 1% effect: {G_pair_min:.2f} eV")
print(f"Assumed V_O level below conduction edge: {level_depth:.1f} eV")
print(f"Neutral / ionized V_O: {neutral_ratio:.4f}")
print(f"Ionized V_O factor due to neutral ones: {ionized:.4f}")
print(f"Binding giving 1% paired V_In: {binding_max:.2f} eV")
print(f"Relative permittivity (rough): {eps_r:.0f}")
print(f"In-O distance (rough): {distance_nm:.2f} nm")
print(f"Screened Coulomb binding (crude): {coulomb:.2f} eV")
print(f"Pairs per free V_In at that binding, ideal V_O: {pair_ratio:.1e}")
print("all good")
```

Printed output:

```
Partition sum / law, 1e5 units: 0.99900
Partition sum / law, 1e6 units: 0.99990
Shift between these sizes: 9.0e-04
Error factor if 9/4 is used with site fractions: 1.176
Slope of V_O shift against deficiency d: 0.4001
V_O ratio for 10x pressure, few carriers: 0.9999
V_O ratio for 10x pressure, many carriers: 0.3173
Temperature: 1500 K
kT: 0.12926 eV
Cell edge: 1.01 nm
Quintet free energy G: 15.0 eV
Formula units N: 1.5529e+22 cm^-3
K: 3.9032e+62 cm^-15
9K/4: 8.7822e+62 cm^-15
Oxygen vacancies V_O: 3.8790e+12 cm^-3
Oxygen vacancies V_O: 3.879 per cubic micrometre
Indium vacancies V_In: 2.5860e+12 cm^-3
Vacant fraction of oxygen sites: 8.326e-11
Equilibrium V_O at 300 K: 1.9e-28 cm^-3
Hot band gap (rough): 2.0 eV
Electron, hole mass (rough): 0.2, 2.0 m_e
Intrinsic carriers n_i: 6.16e+16 cm^-3
n_i / V_O: 1.59e+04
Fermi level below conduction edge: 0.777 eV
Deficiency d raising V_O by 1%: 9.63e+10 cm^-3
Same d per oxygen site: 2.1e-12
Electron density of n-type case: 1.0e+18 cm^-3
V_O in n-type case: 4.98e+17 cm^-3
V_In in n-type case: 5.62e+04 cm^-3
Trial anti-Frenkel pair free energy: 6.0 eV
V_O factor with these interstitials: 1.129
Pair free energy for 1% effect: 6.33 eV
Assumed V_O level below conduction edge: 0.5 eV
Neutral / ionized V_O: 0.0138
Ionized V_O factor due to neutral ones: 0.9945
Binding giving 1% paired V_In: 2.17 eV
Relative permittivity (rough): 9
In-O distance (rough): 0.22 nm
Screened Coulomb binding (crude): 4.36 eV
Pairs per free V_In at that binding, ideal V_O: 2.3e+05
all good
```
